\section*{Born Scattering Rate and Mobility from Uncorrelated Alloy Disorder, part 1}

(Sections cited here and not found follow in the second part.)

\section{Part I: The scattering rate}

\subsection{Definitions and conventions}

Hartree atomic units are used in the derivations: $\hbar=e=m_e=1$. An effective mass $m$ is then a number of electron masses, and a rate has the dimension of an energy. Laboratory units return in the worked example.

A crystal has $N$ equivalent substitutional sites at positions $\mathbf R_i$, with periodic boundary conditions. The volume per site is $\Omega$, so the crystal has volume $\mathcal V=N\Omega$. Each site holds an atom of species A or B. The number $c_i$ is 1 if site $i$ holds B and 0 if it holds A. The occupations are independent random variables, and B occurs with probability $x$. This independence is what is meant by uncorrelated disorder.

One band is kept, with one orthonormal Wannier orbital $|i\rangle$ per site and spin. The species differ in their site energies alone:
\begin{equation}
U_i=U_A+c_i\,\Delta U,\qquad \Delta U=U_B-U_A .
\label{eq:site}
\end{equation}
Hopping between orbitals is the same for both species. The site energy does not depend on spin and does not flip it. The quantity $\Delta U$ is a difference of matrix elements in the Wannier orbital; it is not the full atomic potential.

The Bloch states are
\begin{equation}
|\mathbf k\rangle=\frac1{\sqrt N}\sum_i e^{i\mathbf k\cdot\mathbf R_i}|i\rangle .
\label{eq:bloch}
\end{equation}
Angular brackets without a state inside, $\langle\cdots\rangle$, denote an average over the occupations. The density of states for one spin and per volume is
\begin{equation}
g(E)=\frac1{N\Omega}\sum_{\mathbf k}\delta(E-E_{\mathbf k}),
\label{eq:dos}
\end{equation}
where $E_{\mathbf k}$ is the band energy of the virtual crystal, defined in Lemma 1.

\subsection{Theorem 1: the alloy scattering rate}

Under these assumptions, and to second order in $\Delta U$, a Bloch electron of energy $E$ leaves its state at the average rate
\begin{equation}
\boxed{\frac1{\tau(E)}=2\pi\,x(1-x)\,\Omega\,(\Delta U)^2\,g(E)} .
\label{eq:main}
\end{equation}
In ordinary units the right side carries a factor $1/\hbar$. The volume $\Omega$ is needed because $g$ is a density per volume. If the density of states is given per site instead, $g_s=\Omega g$, no volume appears.

The proof has three parts: the separation of the mean crystal from the disorder, the average of the squared matrix element, and the sum over final states.

\subsection{Lemma 1: the virtual crystal}

The mean site energy leaves $\mathbf k$ a good quantum number, and the remaining disorder has zero average.

\textit{Proof.} Add and subtract $x\Delta U$ in Eq.~\eqref{eq:site}:
\begin{equation}
U_i=(U_A+x\,\Delta U)+v_i,\qquad v_i=\Delta U\,(c_i-x).
\label{eq:split}
\end{equation}
The first term is the same on every site. Together with the uniform hopping it forms a periodic Hamiltonian $H_0$, the virtual crystal, whose eigenstates are the Bloch states \eqref{eq:bloch}. Its only effect compared with pure A is to shift the whole band by $x\Delta U$. Since $\langle c_i\rangle=x$, the second term obeys $\langle v_i\rangle=0$. $\square$

An electron is therefore not scattered by the presence of B atoms as such. A crystal of pure B has a different site energy everywhere and is as periodic as pure A. Scattering comes from the departure of each site from the mean.

\subsection{Lemma 2: the mean squared matrix element}

For any two Bloch states,
\begin{equation}
\left\langle |V_{\mathbf k'\mathbf k}|^2\right\rangle
=\frac{x(1-x)(\Delta U)^2}{N}.
\label{eq:square}
\end{equation}

\textit{Proof.} The perturbation is $V=\sum_i v_i|i\rangle\langle i|$. Equation~\eqref{eq:bloch} gives $\langle i|\mathbf k\rangle=N^{-1/2}e^{i\mathbf k\cdot\mathbf R_i}$, and the left state contributes the complex conjugate, so
\begin{equation}
V_{\mathbf k'\mathbf k}=\frac1N\sum_i v_i\,e^{i\mathbf q\cdot\mathbf R_i},
\qquad \mathbf q=\mathbf k-\mathbf k'.
\label{eq:element}
\end{equation}
Multiplication by the complex conjugate and averaging give
\begin{equation}
\left\langle|V_{\mathbf k'\mathbf k}|^2\right\rangle
=\frac1{N^2}\sum_{i,j}\langle v_iv_j\rangle
e^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)} .
\label{eq:double}
\end{equation}
For $i\ne j$, independence allows the average to be factored: $\langle v_iv_j\rangle=\langle v_i\rangle\langle v_j\rangle=0$. For $i=j$, the value $c_i=1$ has weight $x$ and $c_i=0$ has weight $1-x$, hence
\begin{align}
\langle v_i^2\rangle
&=(\Delta U)^2\left[x(1-x)^2+(1-x)x^2\right]\notag\\
&=(\Delta U)^2x(1-x)\left[(1-x)+x\right]
=(\Delta U)^2x(1-x).
\label{eq:variance}
\end{align}
The $N$ diagonal terms in Eq.~\eqref{eq:double} have phase factor 1. Their sum is $N$ times Eq.~\eqref{eq:variance}, and the prefactor $1/N^2$ leaves Eq.~\eqref{eq:square}. $\square$

The factor $x(1-x)$ is thus the variance of a single occupation. It vanishes for both pure crystals. For small $x$ it becomes $x$, and the B atoms act as independent impurities of density $x/\Omega$. At fixed $\Delta U$, $\Omega$ and $g$ it is largest at $x=1/2$. In a real alloy series the band mass changes with $x$ as well, so the largest rate need not lie there.

\subsection{Lemma 3: loss from a Bloch state}

Let an electron start in $|\mathbf k\rangle$ at time zero. To second order in $V$, its mean loss probability grows as $t/\tau$, with
\begin{equation}
\frac1\tau=2\pi\sum_{\mathbf k'}
\left\langle|V_{\mathbf k'\mathbf k}|^2\right\rangle
\delta(E_{\mathbf k'}-E_{\mathbf k}),
\label{eq:golden}
\end{equation}
for times long enough to resolve the energy of the final states, yet short compared with both $\tau$ and the inverse level spacing.

\textit{Proof.} Write the state as $\sum_{\mathbf k'}a_{\mathbf k'}(t)e^{-iE_{\mathbf k'}t}|\mathbf k'\rangle$ with $a_{\mathbf k}(0)=1$ and all other amplitudes zero. The Schr\"odinger equation gives, to first order and for $\mathbf k'\neq\mathbf k$,
\begin{equation}
i\,\dot a_{\mathbf k'}=V_{\mathbf k'\mathbf k}e^{i\omega t},
\qquad \omega=E_{\mathbf k'}-E_{\mathbf k}.
\end{equation}
Integration from zero to $t$ yields
\begin{equation}
a_{\mathbf k'}(t)=-V_{\mathbf k'\mathbf k}\,\frac{e^{i\omega t}-1}{\omega},
\qquad
|a_{\mathbf k'}|^2=|V_{\mathbf k'\mathbf k}|^2\,\frac{4\sin^2(\omega t/2)}{\omega^2},
\label{eq:amplitude}
\end{equation}
because $|e^{i\omega t}-1|^2=2-2\cos\omega t=4\sin^2(\omega t/2)$. The norm is conserved, so the probability lost from $\mathbf k$ is the sum of these probabilities.

The last factor in Eq.~\eqref{eq:amplitude} is a peak in $\omega$ of width about $1/t$. Its area follows from $u=\omega t/2$:
\begin{equation}
\int_{-\infty}^{\infty}\frac{4\sin^2(\omega t/2)}{\omega^2}\,d\omega
=2t\int_{-\infty}^{\infty}\frac{\sin^2u}{u^2}\,du=2\pi t .
\label{eq:area}
\end{equation}
If the density of states varies little over the width of the peak, and the peak still covers many levels, the peak acts as $2\pi t\,\delta(\omega)$. The lost probability is then proportional to $t$, with the coefficient in Eq.~\eqref{eq:golden}. Including $\mathbf k'=\mathbf k$ in the sum adds one state among many and makes no difference for large $N$. $\square$

The lemma gives the initial slope. Continued loss at the same rate over times comparable with $\tau$ is the further assumption of kinetic theory. The propagation test below examines it for part of a lifetime.

\subsection{Proof of Theorem 1}

By Lemma 2 the mean squared element does not depend on the final state and can be taken out of the sum in Eq.~\eqref{eq:golden}:
\begin{equation}
\frac1\tau=2\pi\,\frac{x(1-x)(\Delta U)^2}{N}
\sum_{\mathbf k'}\delta(E_{\mathbf k'}-E).
\end{equation}
Definition \eqref{eq:dos} says that the remaining sum is $N\Omega\,g(E)$. The number of sites cancels, and Eq.~\eqref{eq:main} follows. $\square$

The cancellation has a simple meaning. In a larger crystal each final state is coupled more weakly, as $1/N$, but there are proportionally more final states.

Only one spin enters $g$, because the disorder conserves spin. Using the density of states for both spins would double the rate wrongly. On the other hand, all final states of the band at energy $E$ count. If the band has several valleys, site-local disorder in this model connects them as strongly as it connects states within one valley.

\subsection{Remark 1: a continuum reading of $\Delta U$}

Suppose that the envelope of the electron is a plane wave $\mathcal V^{-1/2}e^{i\mathbf k\cdot\mathbf r}$, and that a B atom adds a constant potential $\Delta U$ throughout its volume $\Omega$. For wavelengths much longer than the site spacing, the phase hardly varies across $\Omega$. One atom then contributes the element
\begin{equation}
\frac{\Omega\,\Delta U}{\mathcal V}=\frac{\Delta U}{N},
\end{equation}
apart from its phase, in agreement with Eq.~\eqref{eq:element}. What counts for long waves is therefore the product $\Omega\Delta U$. A value of $\Delta U$ defined with another volume must be converted so that this product is preserved.

\subsection{Remark 2: fixed composition}

Now let the crystal contain exactly $xN$ atoms of B, placed at random. The occupations are then slightly correlated, since $\sum_iv_i=0$. Let $C=\langle v_iv_j\rangle$ for $i\neq j$. The average of the squared sum is zero:
\begin{equation}
N x(1-x)(\Delta U)^2+N(N-1)C=0,
\qquad C=-\frac{x(1-x)(\Delta U)^2}{N-1}.
\end{equation}
For an allowed $\mathbf q\ne0$ the phase sum $\sum_ie^{i\mathbf q\cdot\mathbf R_i}$ vanishes. Its squared modulus is also zero, so the terms with $i\neq j$ have phase sum $-N$. Equation~\eqref{eq:double} becomes
\begin{align}
\left\langle|V_{\mathbf k'\mathbf k}|^2\right\rangle
&=\frac1{N^2}\left[Nx(1-x)(\Delta U)^2-NC\right]\notag\\
&=\frac{x(1-x)(\Delta U)^2}{N}\left[1+\frac1{N-1}\right]
=\frac{x(1-x)(\Delta U)^2}{N-1}.
\end{align}
The difference from Lemma 2 disappears for a large crystal. Fixing the composition does not spoil the theorem.

\subsection{Remark 3: correlated neighbours}

Short-range correlation is different, because its effect survives for large $N$. Divide the sites into $N/2$ neighbour pairs separated by $\mathbf d$. Let both sites of a pair hold the same species, while different pairs remain independent. One pair contributes $v(1+e^{i\mathbf q\cdot\mathbf d})$ to the sum in Eq.~\eqref{eq:element}, up to a common phase. Since
\begin{equation}
|1+e^{i\mathbf q\cdot\mathbf d}|^2=2+2\cos(\mathbf q\cdot\mathbf d),
\end{equation}
the $N/2$ pairs give
\begin{equation}
\left\langle|V_{\mathbf k'\mathbf k}|^2\right\rangle_{\rm pairs}
=\frac{x(1-x)(\Delta U)^2}{N}\left[1+\cos(\mathbf q\cdot\mathbf d)\right].
\label{eq:pairs}
\end{equation}
For small $q$ the bracket is close to 2: two equal neighbours scatter a long wave coherently. The composition and $\Delta U$ are unchanged, yet the rate has nearly doubled. The factor $x(1-x)$ alone does not characterize a correlated alloy.

Lemma 2 and Eq.~\eqref{eq:pairs} were tested on a ring of 12 sites with $x=0.2$ by summing over every allowed configuration with its probability. Both formulas held at every nonzero allowed $q$. At a phase of $30^\circ$ between neighbours, the ratio of paired to independent disorder was 1.866, which is $1+\cos30^\circ$.

\subsection{Remark 4: a test by wave propagation}

The complete rate formula was tested on a cubic lattice of $40^3$ sites with band energy $-2(\cos k_x+\cos k_y+\cos k_z)$. The hopping energy and the lattice constant are the units here. Bloch waves were propagated through random site energies, and the decay rate was read from the logarithm of the survival probability between times 4 and 20. Each value is a mean over six runs with different disorder and different initial waves near the stated energy. The density of states was found separately by counting $\mathbf k$ points.

For $x=0.5$, $\Delta U=0.4$ and $E=0$, the counted density of states is 0.1421 per site. The finite mesh of $\mathbf k$ points makes it 0.4\% too low: the exact value is 0.1427, which would raise the Born rate below to 0.0359. The propagated rate was 0.0363 and the Born rate is 0.0357. The survival probability fell by the factor $e^{-0.0363\times16}=0.56$ in the time window, so the test reaches well beyond the initial slope.

The three dependences in the theorem were then varied one at a time. Changing $x$ to 0.1 should multiply the rate by $0.09/0.25=0.36$; the propagated rates have the ratio $0.01277/0.03627=0.35$. Halving $\Delta U$ should divide the rate by four; the observed ratio is $0.00898/0.03627=0.25$. Moving to $E=-4$ lowers the counted density of states to 0.0485 (exact value 0.0484), a factor of 0.34, and the propagated rate falls by the factor 0.33. In all four cases the propagated and Born rates differ by at most 2\% of the Born rate. These differences contain both sampling scatter and higher orders in $\Delta U$, which the test does not separate. A mean over six runs scatters by about 1\%, so other disorder samples move each rate by one to two percent.

\section{Part II: Mobility, corrections and an example}

\subsection{Symbols and results carried over}

Sites of volume $\Omega$ hold species B with independent probability $x$; the species differ by the site energy $\Delta U$. The one-spin density of states per volume is $g(E)$, with $E$ now the band energy $E_{\mathbf k}$ above the edge of the virtual crystal. In second order the disorder also shifts the levels near the edge, nearly all by the same amount; in the alloy $E$ is the energy above this shifted edge. It is convenient to define
\begin{equation}
M=x(1-x)\Omega(\Delta U)^2 .
\label{eq:M}
\end{equation}
Part I showed that $\langle|V_{\mathbf k'\mathbf k}|^2\rangle=M/\mathcal V$ in a crystal of volume $\mathcal V$, and that $1/\tau=2\pi Mg(E)$ in the Born approximation. Atomic units continue to be used, $k_B$ is the Boltzmann constant, and $T$ is the temperature.

For uncorrelated disorder, the Born scattering rate is the product of $2\pi$, the occupation variance $x(1-x)$, $\Omega(\Delta U)^2$ and the one-spin density of states, and wave propagation on a lattice agrees with it to within 2% in the four cases tested. It remains to derive the alloy-limited mobility, find the first correction to the Born rate, and compare alloy disorder with other scattering in an InSb-based layer.

Numbers in the example were calculated in double precision.
